# Runaway and recovery voltages of an Arrhenius resistor with linear cooling: verification in Python

```python
"""Thermal runaway and recovery of a voltage-driven Arrhenius resistor.

Result under test: with R(T) = R0 exp(theta/T - theta/T0), theta = Ea/k,
and heat loss Gamma (T - T0), the steady voltage curve has folds at
T = theta (1 -/+ s)/2, s = sqrt(1 - 4 T0/theta), and
V_run/V_rec = (1-s)/(1+s) exp(2s/(1-s^2)).
T0: bath temperature; R0: resistance at T0; Gamma: dissipation constant.
Time in the dynamic tests is measured in heat capacity / Gamma.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

BOLTZMANN_EV = const.k / const.e
bath = 300.0
activation = 0.2
theta = activation / BOLTZMANN_EV
r_bath = 1000.0
gamma = 1.0e-3
diameter = 1.0e-3
emissivity = 0.8
lead_resistance = 0.1
heat_conductivity = 3.0
hop_length = 0.3e-9
working_limit = 600.0
radiation = emissivity * const.sigma * np.pi * diameter**2


def resistance(temp, th=theta, polaron=False):
    value = r_bath * np.exp(th / temp - th / bath)
    return value * temp / bath if polaron else value


def log_voltage(temp, th=theta, rad=0.0, polaron=False, lead=0.0):
    """Log of the terminal voltage that holds the body at temp."""
    loss = gamma * (temp - bath) + rad * (temp**4 - bath**4)
    res = resistance(temp, th, polaron)
    return 0.5 * np.log(loss * res) + np.log1p(lead / res)


def numerical_folds(**options):
    """Extrema of the voltage curve as (temperature, voltage, kind)."""
    grid = np.geomspace(bath + 0.05, 20000.0, 8000)
    slope = np.sign(np.diff(log_voltage(grid, **options)))
    found = []
    for i in np.where(slope[1:] * slope[:-1] < 0)[0]:
        kind = "max" if slope[i] > 0 else "min"
        sign = -1.0 if kind == "max" else 1.0
        best = minimize_scalar(
            lambda t: sign * log_voltage(t, **options),
            bounds=(grid[i], grid[i + 2]), method="bounded",
            options={"xatol": 1e-7})
        found.append((best.x, np.exp(log_voltage(best.x, **options)), kind))
    return found


def closed_form(th):
    """Fold temperatures, fold voltages, voltage ratio and s."""
    s = np.sqrt(1 - 4 * bath / th)
    temps = np.array([th * (1 - s) / 2, th * (1 + s) / 2])
    volts = temps * np.sqrt(gamma * r_bath / th) * np.exp(
        th / (2 * temps) - th / (2 * bath))
    ratio = (1 - s) / (1 + s) * np.exp(2 * s / (1 - s**2))
    return temps, volts, ratio, s


# Closed forms against a direct search for the extrema.
energy_table = []
for energy in (0.11, 0.15, 0.2, 0.3, 0.4):
    th = energy / BOLTZMANN_EV
    temps, volts, ratio, _ = closed_form(th)
    folds = numerical_folds(th=th)
    assert [f[2] for f in folds] == ["max", "min"]
    # An extremum position is limited by the square root of rounding error.
    assert np.allclose([f[0] for f in folds], temps, rtol=2e-5)
    assert np.allclose([f[1] for f in folds], volts, rtol=1e-8)
    assert abs(folds[0][1] / folds[1][1] / ratio - 1) < 1e-8
    energy_table.append((energy, folds[0][1] / folds[1][1]))
minimum_energy = 4 * BOLTZMANN_EV * bath
assert numerical_folds(th=0.99 * minimum_energy / BOLTZMANN_EV) == []
assert len(numerical_folds(th=1.01 * minimum_energy / BOLTZMANN_EV)) == 2

# The logarithm of the ratio rises with s from zero.
x = sp.symbols("x", positive=True)
log_ratio = sp.log((1 - x) / (1 + x)) + 2 * x / (1 - x**2)
assert sp.simplify(sp.diff(log_ratio, x) - 4 * x**2 / (1 - x**2)**2) == 0
assert log_ratio.subs(x, 0) == 0

(t_run, t_rec), (v_run, v_rec), ratio, s_value = closed_form(theta)


# Number and stability of steady states at fixed voltage.
def net_heat(temp, volt):
    return volt**2 / resistance(temp) - gamma * (temp - bath)


def steady_states(volt):
    grid = np.geomspace(bath, 2.0e5, 20000)
    heat = net_heat(grid, volt)
    return [brentq(net_heat, grid[i], grid[i + 1], args=(volt,))
            for i in np.where(heat[1:] * heat[:-1] < 0)[0]]


v_middle = np.sqrt(v_run * v_rec)
middle_states = steady_states(v_middle)
assert len(middle_states) == 3
assert len(steady_states(0.95 * v_rec)) == 1
assert len(steady_states(1.05 * v_run)) == 1
growth_rates = []
for temp in middle_states:
    h = 1e-4 * temp
    rate = (net_heat(temp + h, v_middle)
            - net_heat(temp - h, v_middle)) / (2 * h * gamma)
    feedback = theta * (temp - bath) / temp**2
    assert abs(rate - (feedback - 1)) < 1e-5
    growth_rates.append(rate)
    current_sq = gamma * (temp - bath) / resistance(temp)
    rate_i = (current_sq * (resistance(temp + h) - resistance(temp - h))
              / (2 * h * gamma) - 1)
    assert abs(rate_i + 1 + feedback) < 1e-5 and rate_i < 0
assert growth_rates[0] < 0 < growth_rates[1] and growth_rates[2] < 0


# Thresholds from time evolution, without use of the fold formulas.
def crosses(start, volt):
    def flow(_, y):
        return [net_heat(y[0], volt) / gamma]

    def passage(_, y):
        return y[0] - 1000.0
    passage.terminal = True
    run = solve_ivp(flow, (0, 5000), [start], method="LSODA",
                    events=passage, rtol=1e-8, atol=1e-6)
    assert run.success
    return len(run.t_events[0]) > 0


def dynamic_threshold(start, crossing_when_high):
    low, high = 1.0, 10.0
    assert crosses(start, high) == crossing_when_high
    assert crosses(start, low) != crossing_when_high
    for _ in range(15):
        mid = 0.5 * (low + high)
        if crosses(start, mid) == crossing_when_high:
            high = mid
        else:
            low = mid
    return 0.5 * (low + high)


dyn_run = dynamic_threshold(bath, True)
dyn_rec = dynamic_threshold(3000.0, False)
# The last bisection interval is about 0.0003 V wide.
assert abs(dyn_run / v_run - 1) < 1e-3
assert abs(dyn_rec / v_rec - 1) < 1e-3

# Ideal hot state if the stiff source stays at the runaway voltage.
t_after = brentq(net_heat, t_rec, 1e6, args=(v_run,))

# Effects left out of the ideal model.
variants = {
    "radiation": dict(rad=radiation),
    "1/T prefactor": dict(polaron=True),
    "lead resistance": dict(lead=lead_resistance),
    "all three": dict(rad=radiation, polaron=True, lead=lead_resistance),
}
variant_folds = {name: numerical_folds(**opt)
                 for name, opt in variants.items()}
assert all([f[2] for f in folds] == ["max", "min"]
           for folds in variant_folds.values())

# Centre-to-surface temperature difference for uniform heating of a sphere.
radius = diameter / 2
inner_per_watt = quad(
    lambda r: (r / radius)**3 / (4 * np.pi * heat_conductivity * r**2),
    0, radius)[0]
assert np.isclose(inner_per_watt,
                  1 / (8 * np.pi * heat_conductivity * radius), rtol=1e-9)
field = v_run / diameter
hop_parameter = const.e * field * hop_length / (2 * const.k * t_run)

print(f"Activation energy: {activation:.3f} eV; bath: {bath:.1f} K")
print(f"theta = Ea/k: {theta:.2f} K; theta/T0: {theta/bath:.4f}")
print(f"Minimum activation energy for folds: {minimum_energy:.5f} eV")
print(f"s: {s_value:.5f} (dimensionless)")
print(f"R0: {r_bath:.1f} ohm; Gamma: {gamma*1e3:.3f} mW/K")
print(f"Bead diameter: {diameter*1e3:.2f} mm")
for name, temp, volt in (("Runaway", t_run, v_run),
                         ("Recovery", t_rec, v_rec)):
    res = resistance(temp)
    print(f"{name} fold: T = {temp:.2f} K, rise = {temp-bath:.2f} K")
    print(f"{name} voltage: {volt:.4f} V; resistance: {res:.4f} ohm")
    print(f"{name} current: {volt/res*1e3:.3f} mA; "
          f"power: {volt**2/res*1e3:.3f} mW")
print(f"Ratio prefactor (1-s)/(1+s): {(1-s_value)/(1+s_value):.5f}")
print(f"Ratio exponent 2s/(1-s^2): {2*s_value/(1-s_value**2):.5f}")
print(f"Runaway/recovery voltage ratio: {ratio:.4f}")
print(f"Time-evolution runaway threshold: {dyn_run:.3f} V")
print(f"Time-evolution recovery threshold: {dyn_rec:.3f} V")
print(f"Time-evolution ratio: {dyn_run/dyn_rec:.3f}")
print(f"Test voltage between folds: {v_middle:.4f} V")
for temp, rate in zip(middle_states, growth_rates):
    print(f"  steady T = {temp:.1f} K; growth rate = {rate:.4f} Gamma/C")
print(f"Ideal hot state held at runaway voltage: {t_after:.0f} K")
for energy, value in energy_table:
    print(f"Ratio for Ea = {energy:.2f} eV: {value:.4g}")
print(f"Rough working limit of bead: {working_limit:.0f} K")
print(f"Assumed emissivity: {emissivity:.2f}; "
      f"lead resistance: {lead_resistance:.2f} ohm")
rad_hot = radiation * (t_rec**4 - bath**4)
print(f"Radiated power at ideal hot fold: {rad_hot*1e3:.1f} mW")
for name, folds in variant_folds.items():
    print(f"With {name}: T = {folds[0][0]:.1f}, {folds[1][0]:.1f} K")
    print(f"  V = {folds[0][1]:.3f}, {folds[1][1]:.3f} V; "
          f"ratio = {folds[0][1]/folds[1][1]:.3f}")
print(f"Assumed heat conductivity: {heat_conductivity:.1f} W/(m K)")
print(f"Inner temperature difference / mean rise: "
      f"{inner_per_watt*gamma*100:.2f} %")
print(f"Runaway field over one diameter: {field*1e-8:.3e} MV/cm")
print(f"Assumed hop length: {hop_length*1e9:.2f} nm")
print(f"Hop field energy eFa/(2kT): {hop_parameter:.2e} (dimensionless)")
print("verified")
```

It prints:

```
Activation energy: 0.200 eV; bath: 300.0 K
theta = Ea/k: 2320.90 K; theta/T0: 7.7363
Minimum activation energy for folds: 0.10341 eV
s: 0.69495 (dimensionless)
R0: 1000.0 ohm; Gamma: 1.000 mW/K
Bead diameter: 1.00 mm
Runaway fold: T = 353.99 K, rise = 53.99 K
Runaway voltage: 4.0732 V; resistance: 307.2869 ohm
Runaway current: 13.255 mA; power: 53.992 mW
Recovery fold: T = 1966.91 K, rise = 1666.91 K
Recovery voltage: 1.5391 V; resistance: 1.4210 ohm
Recovery current: 1083.065 mA; power: 1666.912 mW
Ratio prefactor (1-s)/(1+s): 0.17997
Ratio exponent 2s/(1-s^2): 2.68820
Runaway/recovery voltage ratio: 2.6465
Time-evolution runaway threshold: 4.073 V
Time-evolution recovery threshold: 1.539 V
Time-evolution ratio: 2.647
Test voltage between folds: 2.5038 V
  steady T = 307.6 K; growth rate = -0.8139 Gamma/C
  steady T = 600.0 K; growth rate = 0.9341 Gamma/C
  steady T = 12162.4 K; growth rate = -0.8139 Gamma/C
Ideal hot state held at runaway voltage: 35917 K
Ratio for Ea = 0.11 eV: 1.021
Ratio for Ea = 0.15 eV: 1.432
Ratio for Ea = 0.20 eV: 2.647
Ratio for Ea = 0.30 eV: 11.54
Ratio for Ea = 0.40 eV: 58.36
Rough working limit of bead: 600 K
Assumed emissivity: 0.80; lead resistance: 0.10 ohm
Radiated power at ideal hot fold: 2131.8 mW
With radiation: T = 354.4, 1175.4 K
  V = 4.114, 1.899 V; ratio = 2.167
With 1/T prefactor: T = 370.3, 940.2 K
  V = 4.470, 3.216 V; ratio = 1.390
With lead resistance: T = 354.0, 1700.2 K
  V = 4.075, 1.638 V; ratio = 2.488
With all three: T = 371.3, 808.9 K
  V = 4.520, 3.452 V; ratio = 1.309
Assumed heat conductivity: 3.0 W/(m K)
Inner temperature difference / mean rise: 2.65 %
Runaway field over one diameter: 4.073e-05 MV/cm
Assumed hop length: 0.30 nm
Hop field energy eFa/(2kT): 2.00e-05 (dimensionless)
verified
```
